# Oxygen Diffusivity and Interface Reaction Velocity from Dry-Oxidation Constants: verification in Python

```python
"""Recover oxygen transport constants from linear-parabolic oxidation.

Result under test, with negligible gas-transfer resistance:
    D = B*N1/(2*Cstar),    k = 2*D/A
for the growth law x**2 + A*x = B*(t + tau).
x: oxide thickness; t: time; tau: time shift for the fast initial growth
A, B: linear-parabolic constants; D: effective O2 diffusivity in oxide
k: interface reaction velocity; Cstar: equilibrium O2 concentration in oxide
N1: O2 molecules incorporated per unit volume of oxide
The test solves transient diffusion with a moving interface and fits A and B
to the computed thicknesses; it does not assume the growth law.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.interpolate import CubicSpline

# Inputs: rough typical constants for dry oxidation of (111) silicon
A_um = 0.165
B_um2_h = 0.0117
tau_h = 0.37
Cstar = 5.2e16          # cm^-3, assumed solubility
N1 = 2.2e22             # cm^-3
temperature = 1000.0 + 273.15
pressure_torr = 760.0

# Recovery in centimetres and seconds
A_cm = A_um * 1e-4
B_cm2_s = B_um2_h * 1e-8 / 3600.0
D_cm = B_cm2_s * N1 / (2.0 * Cstar)
k_cm = 2.0 * D_cm / A_cm
D_um = D_cm * 1e8
k_um = k_cm * 1e4

# Number density from a rough oxide density of 2.2 g/cm^3
molar_mass = 28.086 + 2 * 15.999
N1_density = 2.2 * const.N_A / molar_mass
assert abs(N1_density / N1 - 1) < 0.01

# Thickness assigned by the growth law to the start of the clock
x_start = (-A_um + np.sqrt(A_um**2 + 4 * B_um2_h * tau_h)) / 2
times_h = np.linspace(0.0, 10.0, 41)


def grow(diffusivity, velocity, solubility, gas_velocity=None):
    """Transient diffusion; lengths in um, time in s, c = C/solubility.

    The grid is stretched with the oxide: 0 is the gas side, 1 the interface.
    Without gas_velocity, the gas side is held at equilibrium.
    """
    grid = np.linspace(0.0, 1.0, 21)
    step = grid[1] - grid[0]

    def rate(_time, state):
        c, x = state[:-1], state[-1]
        speed = velocity * c[-1] * solubility / N1
        # Oxygen reaching the interface is consumed or left in new oxide
        slope_inner = -(x / diffusivity) * (velocity + speed) * c[-1]
        right = c[-2] + 2 * step * slope_inner
        if gas_velocity is None:
            left = c[1]
        else:
            slope_outer = -(x / diffusivity) * gas_velocity * (1 - c[0])
            left = c[1] - 2 * step * slope_outer
        extended = np.concatenate(([left], c, [right]))
        curvature = (extended[2:] - 2 * c + extended[:-2]) / step**2
        slope = (extended[2:] - extended[:-2]) / (2 * step)
        change = diffusivity / x**2 * curvature + grid * speed / x * slope
        if gas_velocity is None:
            change[0] = 0.0
        return np.append(change, speed)

    initial = np.append(np.ones(grid.size), x_start)
    answer = solve_ivp(rate, (0.0, times_h[-1] * 3600), initial,
                       method="BDF", t_eval=times_h * 3600,
                       rtol=1e-8, atol=1e-10)
    assert answer.success
    return answer.y[-1], answer.y[-2]


def fit_constants(x, t, with_shift=True):
    """Least-squares fit of t = x^2/B + (A/B)*x - tau."""
    columns = [x**2, x]
    if with_shift:
        columns.append(-np.ones_like(x))
    coefficients = np.linalg.lstsq(np.column_stack(columns), t, rcond=None)[0]
    return coefficients[1] / coefficients[0], 1 / coefficients[0]


# Round trip: recovered transport constants must reproduce A and B
thickness, interface_fraction = grow(D_um, k_um, Cstar)
A_fit, B_fit = fit_constants(thickness, times_h)
# Tolerance covers time-integration error amplified by the fit
assert abs(A_fit / A_um - 1) < 2e-3
assert abs(B_fit / B_um2_h - 1) < 2e-3

# Interface concentration from the transient solution
predicted_fraction = 1 / (1 + k_um * thickness[1:] / D_um)
assert np.allclose(interface_fraction[1:], predicted_fraction, rtol=1e-4)

# Time and growth rate at 100 nm
x_example = 0.100
time_curve = CubicSpline(thickness, times_h)
time_simulated = float(time_curve(x_example))
time_formula = (x_example**2 + A_um * x_example) / B_um2_h - tau_h
rate_simulated = 1000 / float(time_curve(x_example, 1))
rate_formula = 1000 * B_um2_h / (A_um + 2 * x_example)
assert abs(time_simulated / time_formula - 1) < 1e-3
assert abs(rate_simulated / rate_formula - 1) < 2e-3
fraction_example = 1 / (1 + k_um * x_example / D_um)

# Growth data cannot distinguish half the solubility from doubled D and k
thickness_half, _ = grow(2 * D_um, 2 * k_um, Cstar / 2)
ambiguity = np.max(np.abs(thickness_half / thickness - 1))
assert ambiguity < 1e-4

# A deliberately slow gas film must add its resistance in series
h_slow = 3 * k_um
thickness_slow, _ = grow(D_um, k_um, Cstar, h_slow)
A_slow, B_slow = fit_constants(thickness_slow, times_h)
k_apparent = B_slow / 3600 / A_slow * N1 / Cstar
k_series = k_um * h_slow / (k_um + h_slow)
assert abs(k_apparent / k_series - 1) < 3e-3
assert abs(B_slow / B_um2_h - 1) < 3e-3

# Gas film in the example, with a pessimistic rough gas-side coefficient
h_gas = 1.0             # cm/s
pressure_pa = pressure_torr * const.torr
C_gas = pressure_pa / (const.k * temperature) * 1e-6
h_oxide = h_gas * C_gas / Cstar
gas_correction = 1 / (1 - k_cm / h_oxide) - 1
assert gas_correction < 1e-3

# Bias when the fast initial growth is ignored in the fit
used = times_h >= 0.5
A_noshift, B_noshift = fit_constants(thickness[used], times_h[used], False)
D_noshift = B_noshift * 1e-8 / 3600 * N1 / (2 * Cstar)
k_noshift = 2 * D_noshift / (A_noshift * 1e-4)
assert D_noshift < D_cm and k_noshift > k_cm

# Other rough effects
diffusion_time = x_example**2 / D_um
orientation_factor = 1.7
k_100 = k_cm / orientation_factor
furnace_error = 5.0
energy_B, energy_linear = 1.2, 2.0
boltzmann_ev = const.k / const.e
inverse_shift = 1 / temperature - 1 / (temperature + furnace_error)
D_change = np.expm1(energy_B * inverse_shift / boltzmann_ev)
k_change = np.expm1(energy_linear * inverse_shift / boltzmann_ev)

print("INPUTS (A, B, tau: rough typical values)")
print(f"Temperature: {temperature:.2f} K")
print(f"Oxygen pressure: {pressure_torr:.0f} Torr")
print(f"A: {A_um:.3f} um")
print(f"B: {B_um2_h:.4f} um^2/h")
print(f"tau: {tau_h:.2f} h")
print(f"Assumed solubility C*: {Cstar:.2e} cm^-3")
print(f"N1 used: {N1:.2e} cm^-3")
print(f"N1 from density 2.2 g/cm^3: {N1_density:.3e} cm^-3")
print("RECOVERY")
print(f"A converted: {A_cm:.3e} cm")
print(f"B converted: {B_cm2_s:.3e} cm^2/s")
print(f"N1/C*: {N1 / Cstar:.4e}")
print(f"Diffusivity D: {D_cm:.3e} cm^2/s = {D_um:.3f} um^2/s")
print(f"Reaction velocity k: {k_cm:.3e} cm/s = {k_um:.2f} um/s")
print(f"Equal-resistance thickness A/2: {A_um * 500:.1f} nm")
print("TRANSIENT TEST")
print(f"Starting thickness from tau: {x_start * 1000:.1f} nm")
print(f"Final thickness after 10 h: {thickness[-1] * 1000:.1f} nm")
print(f"A fitted to simulation: {A_fit:.5f} um")
print(f"B fitted to simulation: {B_fit:.6f} um^2/h")
print(f"Time to 100 nm, simulation: {time_simulated:.3f} h")
print(f"Time to 100 nm, growth law: {time_formula:.3f} h")
print(f"Growth rate at 100 nm, simulation: {rate_simulated:.2f} nm/h")
print(f"Growth rate at 100 nm, growth law: {rate_formula:.2f} nm/h")
print(f"Ci/C* at 100 nm: {fraction_example:.3f}")
print(f"Half C*, double D and k: max change in x {ambiguity:.1e}")
print(f"Slow film h=3k: apparent k/k, simulation {k_apparent / k_um:.4f}")
print(f"Slow film h=3k: apparent k/k, series rule {k_series / k_um:.4f}")
print("NEGLECTED EFFECTS")
print(f"Gas-side coefficient, rough: {h_gas:.1f} cm/s")
print(f"Oxygen concentration in gas: {C_gas:.2e} cm^-3")
print(f"h referred to oxide: {h_oxide:.0f} cm/s")
print(f"Gas-film correction to k: {100 * gas_correction:.1e} percent")
print(f"Quasi-steady ratio C*/N1: {Cstar / N1:.2e}")
print(f"Diffusion time across 100 nm: {diffusion_time:.2e} s")
print("Fit with tau=0 uses times 0.5 to 10 h in steps of 0.25 h")
print(f"Fit with tau=0: A {A_noshift:.3f} um, B {B_noshift:.5f} um^2/h")
print(f"Fit with tau=0: D change {100 * (D_noshift / D_cm - 1):.1f} percent")
print(f"Fit with tau=0: k change {100 * (k_noshift / k_cm - 1):.1f} percent")
print(f"Rough (111)/(100) factor in k: {orientation_factor:.1f}")
print(f"Rough k on (100): {k_100:.2e} cm/s")
print(f"Rough energies: B {energy_B:.1f} eV, B/A {energy_linear:.1f} eV")
print(f"Furnace {furnace_error:.0f} K hotter: D {100 * D_change:+.1f} percent")
print(f"Furnace {furnace_error:.0f} K hotter: k {100 * k_change:+.1f} percent")
print("all good")
```

Printed output:

```
INPUTS (A, B, tau: rough typical values)
Temperature: 1273.15 K
Oxygen pressure: 760 Torr
A: 0.165 um
B: 0.0117 um^2/h
tau: 0.37 h
Assumed solubility C*: 5.20e+16 cm^-3
N1 used: 2.20e+22 cm^-3
N1 from density 2.2 g/cm^3: 2.205e+22 cm^-3
RECOVERY
A converted: 1.650e-05 cm
B converted: 3.250e-14 cm^2/s
N1/C*: 4.2308e+05
Diffusivity D: 6.875e-09 cm^2/s = 0.688 um^2/s
Reaction velocity k: 8.333e-04 cm/s = 8.33 um/s
Equal-resistance thickness A/2: 82.5 nm
TRANSIENT TEST
Starting thickness from tau: 23.0 nm
Final thickness after 10 h: 275.5 nm
A fitted to simulation: 0.16500 um
B fitted to simulation: 0.011700 um^2/h
Time to 100 nm, simulation: 1.895 h
Time to 100 nm, growth law: 1.895 h
Growth rate at 100 nm, simulation: 32.05 nm/h
Growth rate at 100 nm, growth law: 32.05 nm/h
Ci/C* at 100 nm: 0.452
Half C*, double D and k: max change in x 2.2e-07
Slow film h=3k: apparent k/k, simulation 0.7500
Slow film h=3k: apparent k/k, series rule 0.7500
NEGLECTED EFFECTS
Gas-side coefficient, rough: 1.0 cm/s
Oxygen concentration in gas: 5.76e+18 cm^-3
h referred to oxide: 111 cm/s
Gas-film correction to k: 7.5e-04 percent
Quasi-steady ratio C*/N1: 2.36e-06
Diffusion time across 100 nm: 1.45e-02 s
Fit with tau=0 uses times 0.5 to 10 h in steps of 0.25 h
Fit with tau=0: A 0.097 um, B 0.01020 um^2/h
Fit with tau=0: D change -12.8 percent
Fit with tau=0: k change 47.8 percent
Rough (111)/(100) factor in k: 1.7
Rough k on (100): 4.90e-04 cm/s
Rough energies: B 1.2 eV, B/A 2.0 eV
Furnace 5 K hotter: D +4.4 percent
Furnace 5 K hotter: k +7.4 percent
all good
```
